# Metal removed per etching cycle by Cabrera-Mott oxidation and complete stripping: a program that tests the result

```python
# Result under test: metal removed per atomic-layer-etching cycle,
#   h = X/R,  u0*t = X*E2(X1/X),  X1 = q*a*V/kT,  u0 = N*Omega_ox*nu*exp(-W/kT)
# X: oxide thickness at the end of oxidation, R = Omega_ox/Omega_metal (volumes
# per metal atom), q: ion charge number, a: half jump length, V: potential drop,
# N: ion sites per area, nu: attempt frequency, W: entry barrier, t: time,
# E2: exponential integral of order two. The oxide is stripped completely.
# Lengths in nm, energies in eV, times in s unless a name says otherwise.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import expn, lambertw

kB = const.k / const.e
# Rough typical inputs for iron with a thin maghemite-like oxide
cell_fe, cell_ox, cell_magnetite = 0.287, 0.834, 0.840
omega_m = cell_fe**3 / 2
omega_ox = cell_ox**3 / (64 / 3)
omega_magnetite = cell_magnetite**3 / 24
T0, V0, charge, half_jump = 300.0, 1.0, 3, 0.15
barrier, attempt, sites = 1.3, 1e13, 10.0
ratio = omega_ox / omega_m


def kinetics(T=T0, V=V0, omega=omega_ox):
    x1 = charge * half_jump * V / (kB * T)
    u0 = sites * omega * attempt * np.exp(-barrier / (kB * T))
    return x1, u0


def oxide(t, T=T0, V=V0, omega=omega_ox):
    x1, u0 = kinetics(T, V, omega)
    def mismatch(z):
        return np.log(expn(2, z) / z) + np.log(x1 / (u0 * t))
    return x1 / brentq(mismatch, 0.1, 300, xtol=1e-13, rtol=1e-14)


def removed(t, T=T0, V=V0, omega=omega_ox):
    return oxide(t, T, V, omega) / (omega / omega_m)


x1, u0 = kinetics()
t0 = 10.0
X = oxide(t0)
h = removed(t0)
z = x1 / X
n = np.exp(z) * expn(2, z)

# Growth time: quadrature of the inverse rate against the closed form
for x in (0.7, 1.0, 1.5, 3.0):
    integral = quad(lambda y: np.exp(x1 / x - x1 / y), 0, x,
                    epsabs=0, epsrel=1e-10)[0]
    closed = x * expn(2, x1 / x) * np.exp(x1 / x)
    assert abs(integral / closed - 1) < 1e-8

# Atom-count rate equation, started from a 0.5 nm film, against the closed form
def ion_rate(t, atoms):
    lowering = charge * half_jump * V0 / (atoms * omega_ox)
    return sites * attempt * np.exp((lowering - barrier) / (kB * T0))

times = (1.0, 10.0, 100.0)
for t in times:
    run = solve_ivp(ion_rate, (0, t), [0.5 / omega_ox], method="Radau",
                    rtol=1e-9, atol=1e-10, first_step=1e-10)
    assert run.success
    metal_loss = run.y[0, -1] * omega_m
    assert abs(metal_loss / removed(t) - 1) < 1e-6

# Lambert approximation and bounds on the logarithmic slope
def lambert_root(t):
    big = x1 / (u0 * t)
    return 2 * lambertw(np.sqrt(np.e * big) / 2).real - 1

for t in (1e-3, 1.0, 10.0, 100.0, 1e5):
    root = x1 / oxide(t)
    assert 0 < root - lambert_root(t) < 3 / root**2
    step = 1e-3
    slope = np.log(removed(t * np.exp(step)) / removed(t * np.exp(-step)))
    slope /= 2 * step
    assert abs(slope / (np.exp(root) * expn(2, root)) - 1) < 1e-5
    assert 1 / (root + 2) < slope < 1 / (root + 1)

# Curvature in ln t, and slope of the inverse thickness
s = 0.02
up, down = removed(t0 * np.exp(s)), removed(t0 * np.exp(-s))
curvature = (up - 2 * h + down) / s**2
assert abs(curvature / (h * n * (1 - z * n)) - 1) < 1e-3
inverse_slope = (1 / oxide(t0 * np.exp(s)) - 1 / oxide(t0 * np.exp(-s))) / (2 * s)
assert abs(inverse_slope / (-n * z / x1) - 1) < 1e-3

# Sensitivities to potential, temperature and oxide volume
def log_sensitivity(name, value):
    e = 1e-4
    high = removed(t0, **{name: value * np.exp(e)})
    low = removed(t0, **{name: value * np.exp(-e)})
    return np.log(high / low) / (2 * e)

sens_T = n * barrier / (kB * T0) - (1 - n)
assert abs(log_sensitivity("V", V0) - (1 - n)) < 1e-5
assert abs(log_sensitivity("T", T0) - sens_T) < 1e-5
assert abs(log_sensitivity("omega", omega_ox) + (1 - n)) < 1e-5

# Random layer-by-layer growth: each layer waits for its own field-driven jump
def layered_mean(layer, t):
    first, last = int(np.ceil(0.75 / layer)), int(np.ceil(2.5 / layer))
    thickness = layer * np.arange(first, last + 1)
    rate = u0 / layer * np.exp(x1 / thickness)
    rate[-1] = 0.0
    generator = np.diag(-rate) + np.diag(rate[:-1], -1)
    probability = expm(generator * t)[:, 0]
    assert abs(probability.sum() - 1) < 1e-6
    return probability @ thickness

assert abs(layered_mean(0.01, t0) / X - 1) < 0.01
layer = sites * omega_ox

# Sizes of neglected effects
x_barrierless = charge * half_jump * V0 / barrier
t_barrierless = x_barrierless * expn(2, x1 / x_barrierless) / u0
assert t_barrierless < 1e-6 * t0
kT_joule = const.k * T0
supply = const.m_e * kT_joule**2 / (2 * np.pi**2 * const.hbar**3) * 1e-18
tunnel_barrier = 1.0
kappa = np.sqrt(2 * const.m_e * tunnel_barrier * const.e) / const.hbar * 1e-9

def log_electron_to_ion(x):
    ion_charge_flux = charge * u0 / omega_ox * np.exp(x1 / x)
    return np.log(supply) - 2 * kappa * x - np.log(ion_charge_flux)

assert log_electron_to_ion(X) > 0
x_electron = brentq(log_electron_to_ion, X, 8.0)
mass_o2 = 2 * 15.999 * const.atomic_mass
arrival = const.torr / np.sqrt(2 * np.pi * mass_o2 * kT_joule) * 1e-18
sticking = 0.01
t_supply = 1.5 * X / omega_ox / (2 * arrival * sticking)
assert t_supply < 0.01 * t0
permittivity, carriers_cm3, gap = 12.0, 1e18, 2.0
field = V0 / X * 1e9
surface_charge = permittivity * const.epsilon_0 * field
charge_density = surface_charge / const.e * 1e-18
debye = np.sqrt(permittivity * const.epsilon_0 * kB * T0
                / (const.e * carriers_cm3 * 1e6)) * 1e9

print(f"Fe cell edge (rough input): {cell_fe:.3f} nm")
print(f"maghemite cell edge (rough input): {cell_ox:.3f} nm")
print(f"metal volume per Fe: {omega_m:.5f} nm^3")
print(f"oxide volume per Fe: {omega_ox:.5f} nm^3")
print(f"oxide-to-metal volume ratio R: {ratio:.3f}")
print(f"temperature: {T0:.0f} K; potential drop: {V0:.1f} V")
print(f"ion charge number: {charge}; half jump: {half_jump:.2f} nm")
print(f"entry barrier: {barrier:.1f} eV; attempt frequency: {attempt:.0e} 1/s")
print(f"ion sites: {sites:.0f} per nm^2")
print(f"kT: {kB*T0:.5f} eV; X1: {x1:.3f} nm; u0: {u0:.3e} nm/s")
for t in times:
    xt = oxide(t)
    print(f"t = {t:.0f} s: X = {xt:.4f} nm, h = {removed(t):.4f} nm, "
          f"z = {x1/xt:.3f}, field = {10*V0/xt:.2f} MV/cm")
print(f"h at 10 s in Fe(110) spacings: {h/(cell_fe/np.sqrt(2)):.2f}")
print(f"oxide surface rise before stripping, 10 s: {X-h:.4f} nm")
print(f"Lambert z at 10 s: {lambert_root(t0):.4f}; "
      f"Lambert h: {x1/lambert_root(t0)/ratio:.4f} nm")
print(f"slope n = dln h/dln t at 10 s: {n:.5f}")
print(f"bounds on n: {1/(z+2):.5f} to {1/(z+1):.5f}")
print(f"tangent slope at 10 s: {h*n*np.log(10):.4f} nm per decade")
tangent = h * (1 + n * np.log(10))
quadratic = tangent + h * n * (1 - z * n) * np.log(10)**2 / 2
print(f"h at 100 s: tangent {tangent:.4f} nm, with curvature {quadratic:.4f} nm")
print(f"factor n*z in inverse-log slope: {n*z:.4f}")
t_more = 1.1 * X * expn(2, x1 / (1.1 * X)) / u0
print(f"time for 10 percent more removal than at 10 s: {t_more:.1f} s")
print(f"sensitivity dln h/dln V: {1-n:.4f}; dln h/dln T: {sens_T:.3f}")
print(f"h at 310 K, 10 s: {removed(t0, T=310):.4f} nm")
print(f"h at 1.1 V, 10 s: {removed(t0, V=1.1):.4f} nm")
print(f"magnetite: R = {omega_magnetite/omega_m:.3f}, "
      f"h at 10 s = {removed(t0, omega=omega_magnetite):.4f} nm")
print(f"loss of removal for 0.1 nm residual oxide: {0.1/ratio:.4f} nm")
print(f"discrete oxide layer thickness: {layer:.4f} nm")
for t in times:
    print(f"discrete-layer mean h at {t:.0f} s: {layered_mean(layer, t)/ratio:.4f} nm")
print(f"barrierless (fixed barrier top) below X = {x_barrierless:.3f} nm; "
      f"formula time to reach it: {t_barrierless:.1e} s")
print(f"reverse/forward jump ratio at 10 s: {np.exp(-2*z):.1e}")
print(f"tunnel barrier (rough input): {tunnel_barrier:.1f} eV")
print(f"Fermi-level tunnelling flux / ion charge flux at 10 s: {np.exp(log_electron_to_ion(X)):.1e}")
print(f"Fermi-level tunnelling alone equals the ion charge flux near X = {x_electron:.2f} nm")
print(f"O2 arrival at 1 Torr: {arrival:.2e} per nm^2 per s")
print(f"oxygen supply time at sticking {sticking:.2f}: {t_supply:.1e} s")
print(f"relative permittivity (rough input): {permittivity:.0f}")
print(f"surface charge at 10 s: {surface_charge*100:.2f} uC/cm2")
print(f"surface charges: {charge_density:.3f} per nm^2, "
      f"fraction of sites {charge_density/sites:.3f}")
print(f"Debye length at {carriers_cm3:.0e} carriers/cm^3: {debye:.2f} nm")
print(f"potential drop / band gap (gap {gap:.0f} eV, rough input): {V0/gap:.2f}")
print("all tests passed")
```

Running it gives:

```
Fe cell edge (rough input): 0.287 nm
maghemite cell edge (rough input): 0.834 nm
metal volume per Fe: 0.01182 nm^3
oxide volume per Fe: 0.02719 nm^3
oxide-to-metal volume ratio R: 2.301
temperature: 300 K; potential drop: 1.0 V
ion charge number: 3; half jump: 0.15 nm
entry barrier: 1.3 eV; attempt frequency: 1e+13 1/s
ion sites: 10 per nm^2
kT: 0.02585 eV; X1: 17.407 nm; u0: 3.939e-10 nm/s
t = 1 s: X = 0.9373 nm, h = 0.4074 nm, z = 18.571, field = 10.67 MV/cm
t = 10 s: X = 1.0553 nm, h = 0.4587 nm, z = 16.494, field = 9.48 MV/cm
t = 100 s: X = 1.2052 nm, h = 0.5239 nm, z = 14.443, field = 8.30 MV/cm
h at 10 s in Fe(110) spacings: 2.26
oxide surface rise before stripping, 10 s: 0.5966 nm
Lambert z at 10 s: 16.4863; Lambert h: 0.4590 nm
slope n = dln h/dln t at 10 s: 0.05436
bounds on n: 0.05407 to 0.05716
tangent slope at 10 s: 0.0574 nm per decade
h at 100 s: tangent 0.5162 nm, with curvature 0.5230 nm
factor n*z in inverse-log slope: 0.8967
time for 10 percent more removal than at 10 s: 53.7 s
sensitivity dln h/dln V: 0.9456; dln h/dln T: 1.788
h at 310 K, 10 s: 0.4876 nm
h at 1.1 V, 10 s: 0.5020 nm
magnetite: R = 2.089, h at 10 s = 0.5025 nm
loss of removal for 0.1 nm residual oxide: 0.0435 nm
discrete oxide layer thickness: 0.2719 nm
discrete-layer mean h at 1 s: 0.4657 nm
discrete-layer mean h at 10 s: 0.4867 nm
discrete-layer mean h at 100 s: 0.5610 nm
barrierless (fixed barrier top) below X = 0.346 nm; formula time to reach it: 2.4e-15 s
reverse/forward jump ratio at 10 s: 4.7e-15
tunnel barrier (rough input): 1.0 eV
Fermi-level tunnelling flux / ion charge flux at 10 s: 2.1e+07
Fermi-level tunnelling alone equals the ion charge flux near X = 3.87 nm
O2 arrival at 1 Torr: 3.59e+06 per nm^2 per s
oxygen supply time at sticking 0.01: 8.1e-04 s
relative permittivity (rough input): 12
surface charge at 10 s: 10.07 uC/cm2
surface charges: 0.628 per nm^2, fraction of sites 0.063
Debye length at 1e+18 carriers/cm^3: 4.14 nm
potential drop / band gap (gap 2 eV, rough input): 0.50
all tests passed
```
